# Voltage division between a ferroelectric film and a thin silica layer: a numerical check

```python
"""Voltage division between a ferroelectric film and a silica layer in series.

Result under test: a change dV of the applied voltage changes the film voltage by
    f dV,  f = (d_f/eps_f) / (d_f/eps_f + d_ox/eps_ox),
when the free charge at the inner interface stays fixed.
d_f, d_ox: thicknesses (m); eps_f, eps_ox: relative permittivities.
With leakage, the film share relaxes from f to the resistive share.
The film electrode is at V, the oxide electrode at zero.
The checks solve Gauss's law and charge conservation on a grid.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp

NM = 1e-9
N_FILM, N_OXIDE = 20, 10
N_CELLS = N_FILM + N_OXIDE

# Each row gives the potential drop across one grid cell.
DROP = np.zeros((N_CELLS, N_CELLS + 1))
for cell in range(N_CELLS):
    DROP[cell, cell] = 1.0
    DROP[cell, cell + 1] = -1.0
INNER = DROP[:, 1:-1]


def film_fraction(d_f, eps_f, d_ox, eps_ox):
    """Derived capacitive divider."""
    return (d_f / eps_f) / (d_f / eps_f + d_ox / eps_ox)


def cell_values(film_value, oxide_value):
    return np.r_[np.full(N_FILM, film_value), np.full(N_OXIDE, oxide_value)]


def cell_widths(d_f, d_ox):
    return cell_values(d_f / N_FILM, d_ox / N_OXIDE)


def solve_gauss(voltage, d_f, eps_f, d_ox, eps_ox, polarization=0.0, charge=None):
    """Return node potentials and cell displacements from Gauss's law."""
    capacitance = epsilon_0 * cell_values(eps_f, eps_ox) / cell_widths(d_f, d_ox)
    fixed_p = cell_values(polarization, 0.0)
    free_charge = np.zeros(N_CELLS - 1) if charge is None else charge
    boundary_drop = DROP[:, 0] * voltage
    matrix = INNER.T @ (capacitance[:, None] * INNER)
    source = free_charge - INNER.T @ (capacitance * boundary_drop + fixed_p)
    potential = np.r_[voltage, np.linalg.solve(matrix, source), 0.0]
    displacement = capacitance * (DROP @ potential) + fixed_p
    return potential, displacement


def grid_film_voltage(voltage, *layers, **sources):
    potential, _ = solve_gauss(voltage, *layers, **sources)
    return potential[0] - potential[N_FILM]


# Chosen model parameters
d_f, eps_f = 100 * NM, 1000.0
d_ox, eps_ox = 10 * NM, 3.9
layers = (d_f, eps_f, d_ox, eps_ox)
V = 1.0

# Basic division and series capacitance
f = film_fraction(*layers)
C_f = epsilon_0 * eps_f / d_f
C_ox = epsilon_0 * eps_ox / d_ox
C_series = C_f * C_ox / (C_f + C_ox)
phi, D = solve_gauss(V, *layers)
assert np.isclose(phi[0] - phi[N_FILM], f * V, rtol=1e-9)
assert np.isclose(D.mean() / V, C_series, rtol=1e-9)
assert 1 - f > 0.5
E_f, E_ox = f * V / d_f, (1 - f) * V / d_ox
grid_field = (DROP @ phi) / cell_widths(d_f, d_ox)
assert np.allclose(grid_field, cell_values(E_f, E_ox), rtol=1e-8)

# Equal split and voltage penalty
d_equal = d_f * eps_ox / eps_f
assert np.isclose(grid_film_voltage(V, d_f, eps_f, d_equal, eps_ox), V / 2,
                  rtol=1e-9)
penalty = 1 / f
assert np.isclose(grid_film_voltage(penalty * V, *layers), V, rtol=1e-9)

# Chosen ceiling on the oxide field
E_ox_limit = 500e6
V_limit = E_ox_limit * d_ox / (1 - f)
E_f_limit = eps_ox / eps_f * E_ox_limit
phi_limit, _ = solve_gauss(V_limit, *layers)
assert np.isclose(phi_limit[N_FILM] / d_ox, E_ox_limit, rtol=1e-9)
assert np.isclose((phi_limit[0] - phi_limit[N_FILM]) / d_f, E_f_limit, rtol=1e-8)

# Fixed polarization and interface charge shift the voltage, not its slope
P = 1e-3
shift = -P / (C_f + C_ox)
V_f_with_P = grid_film_voltage(V, *layers, polarization=P)
assert np.isclose(V_f_with_P, f * V + shift, rtol=1e-8)
slope = V_f_with_P - grid_film_voltage(0.0, *layers, polarization=P)
assert np.isclose(slope, f, rtol=1e-8)
sheet = np.zeros(N_CELLS - 1)
sheet[N_FILM - 1] = P
assert np.isclose(grid_film_voltage(V, *layers, charge=sheet),
                  f * V + shift, rtol=1e-8)
assert np.isclose(grid_film_voltage(V, *layers, polarization=P, charge=-sheet),
                  f * V, rtol=1e-8)


def leakage_case(g_f, g_ox):
    """Test the relaxation law against charge conservation at all nodes."""
    G_f, G_ox = g_f / d_f, g_ox / d_ox
    tau = (C_f + C_ox) / (G_f + G_ox)
    final = G_ox / (G_f + G_ox)
    conductance = cell_values(g_f, g_ox) / cell_widths(d_f, d_ox)

    def charge_rate(_, charge):
        potential, _ = solve_gauss(V, *layers, charge=charge)
        return -INNER.T @ (conductance * (DROP @ potential))

    times = tau * np.array([0.01, 1.0, 15.0])
    run = solve_ivp(charge_rate, (0, times[-1]), np.zeros(N_CELLS - 1),
                    method="Radau", t_eval=times, rtol=1e-7, atol=1e-11)
    assert run.success
    shares = np.array([grid_film_voltage(V, *layers, charge=q) / V
                       for q in run.y.T])
    law = final + (f - final) * np.exp(-times / tau)
    # The tolerance covers the accumulated time-integration error.
    assert np.allclose(shares, law, rtol=0, atol=2e-5)
    assert abs(shares[-1] - final) < 2e-5
    return tau, final, law


leaky_film = (1e-10, 1e-14)
leaky_oxide = (1e-12, 1e-10)
tau_a, final_a, law_a = leakage_case(*leaky_film)
tau_b, final_b, law_b = leakage_case(*leaky_oxide)
assert final_a < f and final_b > 0.5

print(f"Film thickness: {d_f / NM:.0f} nm")
print(f"Film relative permittivity: {eps_f:.0f} (dimensionless)")
print(f"Silica thickness: {d_ox / NM:.0f} nm")
print(f"Silica relative permittivity: {eps_ox:.1f} (dimensionless)")
print(f"Applied voltage: {V:.1f} V")
print(f"Film d/eps: {d_f / eps_f / NM:.4f} nm")
print(f"Silica d/eps: {d_ox / eps_ox / NM:.4f} nm")
print(f"Film voltage fraction: {f:.5f} (dimensionless)")
print(f"Film voltage share: {100 * f:.2f} %")
print(f"Silica voltage share: {100 * (1 - f):.2f} %")
print(f"Film voltage: {1e3 * f * V:.2f} mV")
print(f"Silica voltage: {1e3 * (1 - f) * V:.2f} mV")
print(f"Silica-to-film voltage ratio: {(1 - f) / f:.2f} (dimensionless)")
print(f"Film field: {E_f / 1e6:.4f} MV/m")
print(f"Silica field: {E_ox / 1e6:.2f} MV/m")
print(f"Film areal capacitance: {1e3 * C_f:.3f} mF/m^2")
print(f"Silica areal capacitance: {1e3 * C_ox:.3f} mF/m^2")
print(f"Series areal capacitance: {1e3 * C_series:.3f} mF/m^2")
print(f"Silica thickness for equal split: {d_equal / NM:.3f} nm")
print(f"Voltage penalty 1/f: {penalty:.2f} (dimensionless)")
for thickness in (1, 2, 5, 20):
    case = (d_f, eps_f, thickness * NM, eps_ox)
    share = film_fraction(*case)
    assert np.isclose(grid_film_voltage(V, *case) / V, share, rtol=1e-8)
    print(f"Film share with {thickness} nm silica: {100 * share:.2f} %")
for permittivity in (500, 2000):
    case = (d_f, permittivity, d_ox, eps_ox)
    share = film_fraction(*case)
    assert np.isclose(grid_film_voltage(V, *case) / V, share, rtol=1e-8)
    print(f"Film share at film permittivity {permittivity}: {100 * share:.2f} %")
print(f"Chosen silica field ceiling: {E_ox_limit / 1e6:.0f} MV/m")
print(f"Applied voltage at ceiling: {V_limit:.3f} V")
print(f"Film field at ceiling: {E_f_limit / 1e6:.3f} MV/m")
print(f"Chosen fixed polarization: {1e3 * P:.1f} mC/m^2")
print(f"Film voltage shift from polarization: {1e3 * shift:.2f} mV")
print(f"Total film voltage with polarization: {1e3 * V_f_with_P:.2f} mV")
for name, pair, tau, final, law in (
        ("Leaky film", leaky_film, tau_a, final_a, law_a),
        ("Leaky oxide", leaky_oxide, tau_b, final_b, law_b)):
    print(f"{name}: film conductivity: {pair[0]:.1e} S/m")
    print(f"{name}: silica conductivity: {pair[1]:.1e} S/m")
    print(f"{name}: relaxation time: {tau:.2f} s")
    print(f"{name}: film share at 0.01 relaxation time: {100 * law[0]:.2f} %")
    print(f"{name}: film share after one relaxation time: {100 * law[1]:.2f} %")
    print(f"{name}: final film share: {100 * final:.3f} %")
print("all good")
```

It prints:

```
Film thickness: 100 nm
Film relative permittivity: 1000 (dimensionless)
Silica thickness: 10 nm
Silica relative permittivity: 3.9 (dimensionless)
Applied voltage: 1.0 V
Film d/eps: 0.1000 nm
Silica d/eps: 2.5641 nm
Film voltage fraction: 0.03754 (dimensionless)
Film voltage share: 3.75 %
Silica voltage share: 96.25 %
Film voltage: 37.54 mV
Silica voltage: 962.46 mV
Silica-to-film voltage ratio: 25.64 (dimensionless)
Film field: 0.3754 MV/m
Silica field: 96.25 MV/m
Film areal capacitance: 88.542 mF/m^2
Silica areal capacitance: 3.453 mF/m^2
Series areal capacitance: 3.324 mF/m^2
Silica thickness for equal split: 0.390 nm
Voltage penalty 1/f: 26.64 (dimensionless)
Film share with 1 nm silica: 28.06 %
Film share with 2 nm silica: 16.32 %
Film share with 5 nm silica: 7.24 %
Film share with 20 nm silica: 1.91 %
Film share at film permittivity 500: 7.24 %
Film share at film permittivity 2000: 1.91 %
Chosen silica field ceiling: 500 MV/m
Applied voltage at ceiling: 5.195 V
Film field at ceiling: 1.950 MV/m
Chosen fixed polarization: 1.0 mC/m^2
Film voltage shift from polarization: -10.87 mV
Total film voltage with polarization: 26.67 mV
Leaky film: film conductivity: 1.0e-10 S/m
Leaky film: silica conductivity: 1.0e-14 S/m
Leaky film: relaxation time: 91.90 s
Leaky film: film share at 0.01 relaxation time: 3.72 %
Leaky film: film share after one relaxation time: 1.44 %
Leaky film: final film share: 0.100 %
Leaky oxide: film conductivity: 1.0e-12 S/m
Leaky oxide: silica conductivity: 1.0e-10 S/m
Leaky oxide: relaxation time: 9.19 s
Leaky oxide: film share at 0.01 relaxation time: 4.71 %
Leaky oxide: film share after one relaxation time: 64.53 %
Leaky oxide: final film share: 99.900 %
all good
```
